# The WKB exponent for direct tunnelling through a trapezoidal gate barrier

## Result

An electron meets an oxide barrier of thickness \(t\). At the cathode side the oxide conduction edge lies an energy \(\phi\) above the electron; across the oxide it falls linearly by \(qV\), with \(q>0\) the elementary charge and \(V\) the oxide drop. For \(0<qV\le\phi\) the transmission probability is, up to a prefactor, \(T\sim e^{-B}\) with

\[
B=\frac{4\sqrt{2m}\,t}{3\hbar qV}\left[\phi^{3/2}-(\phi-qV)^{3/2}\right].
\]

At fixed thickness the two limits are

\[
B_{\rm rect}=\frac{2t\sqrt{2m\phi}}{\hbar}\quad(V\to0),\qquad
B_{\rm tri}=\frac{4t\sqrt{2m\phi}}{3\hbar}\quad(qV=\phi),
\]

so the triangle has two thirds of the exponent of the rectangle.

The model has one parabolic tunnelling mass \(m\) in the oxide, no charge in the oxide, no image force, and an electron moving along the normal to the film. "Zero bias" here means zero *oxide drop*. The gate voltage also contains the flat-band voltage and the surface potential of the semiconductor, so zero gate voltage generally does not give a rectangular barrier.

## Stage 1: the rectangle

Let \(x\) run from the cathode edge, \(x=0\), to the anode edge, \(x=t\). With \(V=0\) the barrier stands a constant \(\phi\) above the electron energy \(E\), and the Schrödinger equation in the oxide is

\[
-\frac{\hbar^2}{2m}\psi''+(U-E)\psi=0
\quad\Rightarrow\quad
\psi''=\kappa^2\psi,\qquad \kappa^2=\frac{2m\phi}{\hbar^2}.
\]

The solutions are \(e^{\kappa x}\) and \(e^{-\kappa x}\). To see which one sets the transmission, start at the anode. There the wave is purely outgoing; give it unit amplitude. This fixes \(\psi(t)=1\) and makes \(\psi'(t)\) imaginary. A pure \(e^{\kappa x}\) would need \(\psi'/\psi=+\kappa\), which is real, so the other solution must be present. Followed back towards the cathode, it grows as \(e^{\kappa(t-x)}\) and reaches \(x=0\) enlarged by \(e^{\kappa t}\). For \(\kappa t\gg1\) the incident amplitude is therefore proportional to \(e^{\kappa t}\), and

\[
T\propto\frac{1}{|\text{incident amplitude}|^2}\propto e^{-2\kappa t}.
\]

The factor 2 comes from squaring an amplitude. The exponent is \(2\kappa t=2t\sqrt{2m\phi}/\hbar=B_{\rm rect}\).

## Stage 2: a barrier whose height varies

With a positive anode, the electron's potential energy falls along \(x\):

\[
U(x)-E=\phi-\frac{qVx}{t},\qquad
\kappa^2(x)=\frac{2m}{\hbar^2}\left(\phi-\frac{qVx}{t}\right).
\]

Write \(\psi=e^{S}\). Then \(\psi'=S'\psi\) and \(\psi''=(S''+S'^2)\psi\), so

\[
S''+S'^2=\kappa^2 .
\]

If \(\kappa\) varies slowly, \(S''\) is small. Dropping it gives \(S'=\pm\kappa\); the minus sign describes decay towards the anode. For the next order put \(S'=-\kappa+s\) with \(s\) small:

\[
-\kappa'+s'+\kappa^2-2\kappa s+s^2=\kappa^2 .
\]

The \(\kappa^2\) terms cancel. Neglecting \(s'\) and \(s^2\) leaves \(s=-\kappa'/(2\kappa)\), whose integral is \(-\tfrac12\ln\kappa\). Hence

\[
\psi\simeq\frac{C}{\sqrt{\kappa(x)}}\exp\left(-\int_0^x\kappa(x')\,dx'\right).
\]

The root belongs to the prefactor. The argument of Stage 1 carries over with \(\kappa t\) replaced by the integral, so

\[
B=2\int_0^t\kappa(x)\,dx .
\]

**How good is the approximate wave?** Insert \(S'=-\kappa-\kappa'/(2\kappa)\) into the exact equation:

\[
S'^2=\kappa^2+\kappa'+\frac{\kappa'^2}{4\kappa^2},\qquad
S''=-\kappa'-\frac{\kappa''}{2\kappa}+\frac{\kappa'^2}{2\kappa^2},
\]

\[
S''+S'^2-\kappa^2=\frac{3\kappa'^2}{4\kappa^2}-\frac{\kappa''}{2\kappa}.
\]

For a linear barrier \(\kappa^2\) has a constant slope, so \((\kappa^2)''=2\kappa'^2+2\kappa\kappa''=0\) and \(\kappa''=-\kappa'^2/\kappa\). The remainder becomes \(\tfrac54\kappa'^2/\kappa^2\). Relative to \(\kappa^2\) it is

\[
\frac54\,\eta^2,\qquad \eta=\frac{|\kappa'|}{\kappa^2}.
\]

The condition for the method is thus \(\eta\ll1\): the decay constant must change little over one decay length.

## Stage 3: the integral

Use the local height \(h=\phi-qVx/t\) as the variable. Then \(dx=-(t/qV)\,dh\), and \(h\) runs from \(\phi\) down to \(\phi-qV\). The minus sign is absorbed by exchanging the limits:

\[
\int_0^t\sqrt{h}\,dx=\frac{t}{qV}\int_{\phi-qV}^{\phi}\sqrt h\,dh
=\frac{2t}{3qV}\left[\phi^{3/2}-(\phi-qV)^{3/2}\right].
\]

Multiplication by \(2\sqrt{2m}/\hbar\) gives the stated \(B\).

At \(V=0\) this expression reads 0/0. To remove that, set \(a=\sqrt{\phi}\) and \(b=\sqrt{\phi-qV}\). Then

\[
qV=a^2-b^2=(a-b)(a+b),\qquad a^3-b^3=(a-b)(a^2+ab+b^2),
\]

and the common factor cancels:

\[
B=\frac{4\sqrt{2m}\,t}{3\hbar}\;\frac{a^2+ab+b^2}{a+b}.
\]

## Stage 4: the limits

**Zero oxide drop.** Here \(b=a\), and the fraction is \(3a^2/(2a)=\tfrac32a\). Thus \(B=2\sqrt{2m}\,t\sqrt\phi/\hbar=B_{\rm rect}\), as in Stage 1.

The approach to this limit follows from the integral itself. With \(v=qV/\phi\) and \(s=x/t\),

\[
\frac{B}{B_{\rm rect}}=\int_0^1\sqrt{1-vs}\,ds
=\int_0^1\left(1-\frac{vs}{2}-\frac{v^2s^2}{8}-\dots\right)ds
=1-\frac v4-\frac{v^2}{24}-\dots
\]

The first correction is what a rectangle of the mean height \(\phi-qV/2\) would give, since \(\sqrt{1-v/2}\simeq1-v/4\).

**Drop equal to the barrier height.** Here \(b=0\), the fraction is \(a\), and \(B=4\sqrt{2m}\,t\sqrt\phi/(3\hbar)=B_{\rm tri}\). The ratio 2/3 is the mean of \(\sqrt{1-s}\) over the film. In terms of the field \(F=V/t\), now with \(t=\phi/(qF)\),

\[
B_{\rm tri}=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qF},
\]

which is the Fowler–Nordheim exponent.

**What is held fixed matters.** At fixed thickness, raising \(V\) lowers the barrier at every \(x>0\), so \(B\) falls. At fixed field the same formula reads

\[
B=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qF}\left[1-(1-v)^{3/2}\right],
\]

and \(B\) rises with \(V\), because a larger drop at the same field means a thicker film.

**Does the triangle satisfy the WKB condition?** Not near its tip, where \(\kappa\to0\). Let \(y=t-x\) be the distance from the tip and \(g=2mqF/\hbar^2\), so \(\kappa=\sqrt{gy}\). Then

\[
\eta=\frac{\tfrac12\sqrt{g/y}}{gy}=\frac{1}{2\sqrt g\,y^{3/2}},
\]

which reaches 1 at \(\sqrt g\,y^{3/2}=\tfrac12\). The part of \(B\) between this point and the tip is

\[
2\int_0^y\sqrt{gy'}\,dy'=\frac43\sqrt g\,y^{3/2}=\frac23 .
\]

This number contains neither thickness nor mass nor barrier height. For a thick triangular barrier, \(B_{\rm tri}\) grows with \(t\) while the doubtful part stays at 2/3. The leading exponent therefore survives, although the prefactor differs from that of a trapezoid.

## Stage 5: beyond the triangle

For \(qV>\phi\) the barrier ends inside the oxide, at

\[
x_{\rm turn}=\frac{\phi t}{qV}=\frac{\phi}{qF}.
\]

Beyond it \(U<E\), the wave oscillates, and there is no further exponential decay. The integral stops at \(x_{\rm turn}\), where \(h=0\), so the second term in the bracket vanishes:

\[
B=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qF}.
\]

The thickness now enters only through the field. At \(qV=\phi\) this joins the trapezoidal formula continuously.

## Worked example: 3 nm of SiO₂ on 4H-SiC

Take a thin-oxide test capacitor with \(t=3\) nm, \(\phi=2.7\) eV and \(m=0.42\,m_0\), where \(m_0\) is the free-electron mass. The barrier and the mass are rough typical values. The electron is placed at the SiC conduction edge. An oxide drop of 1.5 V gives a field of 0.5 V/nm, or 5 MV/cm.

The material constant is \(\sqrt{2m}/\hbar=3.320\ \mathrm{nm^{-1}\,eV^{-1/2}}\). The roots are \(a=1.643\) and \(b=1.095\ \mathrm{eV^{1/2}}\), with \(ab=1.80\) eV. Then

\[
\frac{a^2+ab+b^2}{a+b}=\frac{2.70+1.80+1.20}{2.739}=2.081\ \mathrm{eV^{1/2}},
\]

\[
B=\tfrac43(3.320)(3)(2.081)=27.6,\qquad e^{-B}\approx1\times10^{-12}.
\]

At the same thickness the limits are \(B_{\rm rect}=32.7\) and \(B_{\rm tri}=21.8\). The 1.5 V drop raises the exponential factor about 160 times above its zero-drop value. This is a ratio of transmission factors, not of currents: a current also depends on which states are filled and which are empty in the two electrodes.

The series to second order, with \(v=0.556\), gives \(1-0.139-0.013=0.848\), against \(27.64/32.73=0.844\) from the full formula. The expansion is still useful at more than half the barrier height.

The WKB parameter \(\eta\) is 0.017 at the cathode and 0.057 at the anode. The wave therefore misses the Schrödinger equation by at most \(\tfrac54(0.057)^2\approx0.4\%\) of \(\kappa^2\).

### Test against the Schrödinger equation

The exponent can be separated from the prefactor by changing the thickness at fixed \(V\). For this test the equation was integrated numerically through the linear barrier, with \(\psi\) and \(\psi'/\text{mass}\) continuous at both edges. Both electrodes had mass \(0.33\,m_0\). The electron had 0.1 eV of kinetic energy in the cathode and \(0.1\ \mathrm{eV}+qV\) in the anode, and \(\phi\) was measured from its energy. Between 6 and 7 nm the growth was:

| \(V\) (V) | growth of \(-\ln T\) | growth of \(B\) |
|---|---|---|
| 0 | 10.911 | 10.911 |
| 1.5 | 9.215 | 9.214 |
| 2.7 | 7.323 | 7.274 |

At 2.7 V, the triangular case, the difference is 0.7% of the growth of \(B\). Since \(T\) is the prefactor times \(e^{-B}\), this difference is the change in the logarithm of the prefactor. In the exact solution for this triangle the prefactor falls roughly as \(t^{-1/3}\), which gives \(\tfrac13\ln(7/6)=0.051\), close to the 0.049 in the table.

At 3 nm and 1.5 V the numerical transmission is \(1.60\times10^{-12}\), or 1.62 times \(e^{-B}\). The prefactor depends on the electron's speed towards the oxide and vanishes as the square root of the kinetic energy at the band edge, so \(e^{-B}\) alone is not the transmission of an electron exactly at the edge. For these electrodes and 0.1 eV of kinetic energy the omitted prefactor is of order one; it amounts to a shift of \(\ln1.62=0.48\) in an exponent of 27.6.

### Sensitivity

At fixed \(V\) the exponent is proportional to \(t\), so it changes by \(27.6/3=9.2\) per nm. A film 0.1 nm thinner transmits 2.5 times more. For the barrier height, differentiate the first form of \(B\):

\[
\frac{\partial B}{\partial\phi}=\frac{2\sqrt{2m}\,t}{\hbar qV}(a-b)=\frac{2\sqrt{2m}\,t}{\hbar(a+b)}\approx7.3\ \mathrm{eV^{-1}}.
\]

A barrier lower by 0.1 eV thus gives about twice the transmission; the finite change in \(B\) is \(-0.74\). Lowering the mass by \(0.05\,m_0\) changes \(B\) by \(-1.7\), a factor of 5.5.

## What the model leaves out

Each change below is calculated separately at 3 nm and 1.5 V.

**Image force.** An electron in the oxide attracts charge in the electrodes, which lowers and rounds the barrier. For two ideal metal plates and an optical oxide permittivity of 2.15, the lowering at mid-oxide is 0.155 eV and more towards the edges. \(B\) changes by \(-4.3\), a factor of 73. This is the largest reduction of \(B\) found here. SiC is not an ideal metal, so the estimate overstates the image at that side. With SiC treated as a dielectric of permittivity 6.7 to 9.7 and a metal anode, the change is \(-3.5\) to \(-3.7\), a factor of about 34 to 42.

**Oxide dispersion.** A two-band relation replaces \(h\) in \(\kappa^2\) by \(h(1-h/E_g)\). With \(E_g=9\) eV and the same edge mass, \(B\) changes by \(-3.3\), a factor of 26.

**Surface confinement.** Continuity of the displacement gives a SiC surface field of \(5\times3.9/9.7=2.0\) MV/cm. In a triangular well with this field, mass \(0.33\,m_0\) and an infinitely hard wall at the oxide, the lowest level lies 0.39 eV above the band edge, which reduces \(\phi\) by that amount. \(B\) changes by \(-3.0\). Mobile charge screens the field inside the layer; with half the field, as a rough allowance, the level is at 0.25 eV and the change is \(-1.9\). The factors are 20 and 6.4. The hard wall overstates both: if the wave may enter the oxide, the levels drop to about 0.34 and 0.22 eV and the factors to about 14 and 5. Half the field allows too much for screening. A self-consistent (Hartree) layer that carries the whole charge, \(1.1\times10^{13}\ \mathrm{cm^{-2}}\) at 300 K, with no interface traps and no exchange or correlation, has its lowest level at about 0.34 eV with the hard wall and 0.29 eV with the penetrable one, factors of about 13 and 9.

**Temperature and sideways motion.** At 448 K, \(k_{\rm B}T=0.039\) eV. An electron with that much extra energy along the normal has \(B\) smaller by 0.28, a factor of 1.3. If the energy is instead in sideways motion with in-plane mass \(m_\parallel\), let \(k\) be the sideways wavevector counted from the band minimum. Taking this \(k\) as conserved gives

\[
\kappa^2=\frac{2m}{\hbar^2}(h-k_{\rm B}T)+k^2
=\frac{2m}{\hbar^2}\left[h+\left(\frac{m_\parallel}{m}-1\right)k_{\rm B}T\right],
\]

where \(\hbar^2k^2/2m_\parallel=k_{\rm B}T\) was used and \(h\) is measured from the band edge. For \(m_\parallel=0.58\,m_0\) the barrier rises by 0.015 eV and \(B\) by 0.11. In the lighter in-plane direction, with about \(0.31\,m_0\), \(B\) falls by 0.07 instead.

Counting \(k\) from the minimum is an assumption. The conduction minima of 4H-SiC lie at the edge of the Brillouin zone, at a sideways wavevector of about 11.8 nm⁻¹. If that were conserved in full in this one-band oxide, \(B\) would be about 76 instead of 27.6. The simple formula therefore supposes that disorder at the interface or in the amorphous oxide takes up this wavevector; the model does not show how readily that happens.

The three large corrections all increase the transmission. Their factors should not simply be multiplied: each was found with the others absent, and a mass fitted to measured currents with the simple formula already absorbs part of them. Placed together in one barrier, with ideal metal plates and the confinement level at 0.34 eV, they change \(B\) by \(-8.8\), whereas the separate changes add up to \(-10.2\). The value \(10^{-12}\) is therefore a result of the stated model; as a prediction for a device it may be off by several powers of ten.

## Beside a real power device

Gate oxides of SiC power MOSFETs are roughly 50 nm thick, so the 3 nm film is far from a typical power gate. In a 50 nm oxide the drop equals the barrier height at only 0.54 MV/cm, and there \(B_{\rm tri}=21.82\times50/3\approx364\): direct tunnelling is negligible. With a 15 V oxide drop the field is 3 MV/cm, the turning point lies 9 nm from the cathode, and Stage 5 gives \(B=196.4/3=65.5\), with both 196.4 and 3 in MV/cm. The factor \(e^{-B}\) is below \(10^{-28}\). Both figures are for an electron at the band edge in the bare model, and in a thick film the corrections weigh more. At 3 MV/cm \(\partial B/\partial\phi=\tfrac32B/\phi\approx36\ \mathrm{eV^{-1}}\) exceeds \(1/k_{\rm B}T=26\ \mathrm{eV^{-1}}\) at 448 K. A Boltzmann average of \(e^{-B}\) over the normal energy is then about \(10^{-24}\), carried by electrons some 1.3 eV above the edge. At 0.54 MV/cm passage near the top of the barrier, of order \(e^{-\phi/k_{\rm B}T}=e^{-70}\) at 448 K, far outweighs \(e^{-364}\). Confinement (unscreened level 0.25 eV), image force with metal plates and the two-band relation, placed together, lower \(B\) at 3 MV/cm from 65.5 to about 49. Real oxides break the assumption of a defect-free film. Traps offer shorter tunnelling steps and can dominate the leakage at such fields; by how much depends on their density and depth, which this model does not contain.

The 3 nm film reaches the triangular limit at 9 MV/cm, about 0.9 of a rough breakdown field of 10 MV/cm. By this figure, that end of the direct-tunnelling range leaves little margin, whereas the 1.5 V example sits at about half the breakdown field. The breakdown field itself depends on the thickness and quality of the film and on how long the field is applied. The full set of values is in the numerical output below.

## Computed values

```
barrier 2.7 eV, oxide mass 0.42 m0, thickness 3.0 nm
oxide drop 1.5 V, field 5.00 MV/cm
sqrt(2 m)/hbar = 3.3202 nm^-1 eV^-1/2
a = sqrt(phi) = 1.6432 eV^1/2
b = sqrt(phi-V) = 1.0954 eV^1/2
exponent B = 27.642, exp(-B) = 9.892e-13
rectangular limit 32.734, triangular 21.823
triangular/rectangular = 0.6667
drop V | field MV/cm | B | exp(-B)
0.0 | 0.00 | 32.734 | 6.08e-15
0.5 | 1.67 | 31.168 | 2.91e-14
1.0 | 3.33 | 29.484 | 1.57e-13
1.5 | 5.00 | 27.642 | 9.89e-13
2.0 | 6.67 | 25.571 | 7.84e-12
2.7 | 9.00 | 21.823 | 3.33e-10
eta at cathode 0.0170, at anode 0.0573
triangle, part of B with eta > 1: 0.6667 (3 nm), 0.6667 (6 nm)
Schroedinger check: electrode mass 0.33 m0, kinetic energy 0.1 eV
growth from 6 to 7 nm: drop V | -ln T numeric | B
0.0 | 10.9113 | 10.9113
1.5 | 9.2148 | 9.2140
2.7 | 7.3231 | 7.2742
numeric T at 3 nm, 1.5 V: 1.603e-12
numeric T / exp(-B) = 1.621
thick oxide 50.0 nm, drop 15.0 V, field 3.00 MV/cm
thick oxide turning point 9.00 nm, B 65.47
thick oxide: V = phi at 0.54 MV/cm
Fowler-Nordheim constant B*F = 196.4 MV/cm
permittivities: oxide 3.9, SiC 9.7, oxide optical 2.15
SiC surface field 2.01 MV/cm
well level: full field 0.391 eV, half field 0.246 eV
image lowering at mid-oxide 0.155 eV
oxide gap 9.0 eV, kT at 448 K 0.0386 eV
barrier shift from in-plane mass 0.0147 eV
neglected effect | change of B | factor on exp(-B)
surface well, full field | -3.017 | 20.4
surface well, half field | -1.856 | 6.4
image force, metal plates | -4.291 | 73.1
two-band oxide, same edge mass | -3.274 | 26.4
electron kT above edge, 448 K | -0.282 | 1.33
in-plane mass 0.58, energy kT | +0.107 | 0.899
oxide mass lower by 0.05 | -1.697 | 5.46
barrier lower by 0.1 eV | -0.738 | 2.09
oxide thinner by 0.1 nm, same V | -0.921 | 2.51
rough breakdown field 10.0 MV/cm
field/breakdown: example 0.50, at V = phi 0.90
```
